**Multipole expansion of a circularly polarized plane wave**

The program tests the expansion of $\mathbf e_\lambda e^{ikz}$ in magnetic potentials $\mathbf A^M_{J\lambda}$ and electric potentials $\mathbf A^E_{J\lambda}$, where $k$ is the wave number, $\lambda=\pm1$ the helicity and $J$ the total angular momentum. It asserts the coupling coefficients, the angular projections obtained by quadrature, and agreement of the summed series with the wave for propagation along $z$ and along one oblique direction. Finite differences test the curl relations, zero divergence, the gradient decomposition and the angular momentum eigenvalues; parity is tested by inverting the fields. Further assertions cover the long-wavelength limits and the commutator relation for hydrogen $1s\to2p$ and $1s\to3d$ radial integrals. At $kr=1$, the output gives sphere-averaged weights of 0.7100 for E1 and about 0.136 for both M1 and E2. The vector error at the sample point, relative to unit amplitude, falls to $1.2\times10^{-5}$ when terms through $J=6$ are included. For a wavelength of 500 nm and a radius of 0.1 nm, the M1 and E2 field weights are each $2.632\times10^{-7}$.

## Verification by program

```python
"""Multipole expansion of a circularly polarized plane wave.

Result under test, for helicity lam = +1 or -1 and propagation along z:
  e_lam exp(ikz) = -sum_J i^J sqrt(2 pi (2J+1)) [lam A_M(J,lam) + i A_E(J,lam)]
  A_M(J,M) = j_J(kr) Y_JJM
  A_E(J,M) = sqrt((J+1)/(2J+1)) j_(J-1) Y_J,J-1,M
             - sqrt(J/(2J+1)) j_(J+1) Y_J,J+1,M
Y_JLM couples the scalar harmonic Y_Lm and the spherical unit vector e_q
to total angular momentum J,M. A_M and A_E are the magnetic and electric
multipole potentials; j_L is a spherical Bessel function, k the wave number.
Fields are arrays with Cartesian component first and point index second.
"""
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import lpmv, spherical_jn
from sympy.physics.wigner import clebsch_gordan

E = {1: -np.array([1, 1j, 0]) / sqrt(2),
     0: np.array([0, 0, 1], dtype=complex),
     -1: np.array([1, -1j, 0]) / sqrt(2)}


@lru_cache(maxsize=None)
def cg(L, m, q, J, M):
    return float(clebsch_gordan(L, 1, J, m, q, M))


def scalar_harmonic(L, m, p):
    r = np.linalg.norm(p, axis=0)
    a = abs(m)
    norm = sqrt((2*L + 1) / (4*pi) * factorial(L - a) / factorial(L + a))
    y = norm * lpmv(a, L, p[2] / r) * np.exp(1j*a*np.arctan2(p[1], p[0]))
    return y if m >= 0 else (-1)**a * np.conj(y)


def vector_harmonic(J, L, M, p):
    out = np.zeros(p.shape, dtype=complex)
    for q in (-1, 0, 1):
        m = M - q
        if abs(m) <= L:
            out += cg(L, m, q, J, M) * E[q][:, None] * scalar_harmonic(L, m, p)
    return out


def potential(kind, J, M, p, k=1.0):
    x = k * np.linalg.norm(p, axis=0)
    if kind == "M":
        return spherical_jn(J, x) * vector_harmonic(J, J, M, p)
    return (sqrt((J + 1)/(2*J + 1)) * spherical_jn(J - 1, x)
            * vector_harmonic(J, J - 1, M, p)
            - sqrt(J/(2*J + 1)) * spherical_jn(J + 1, x)
            * vector_harmonic(J, J + 1, M, p))


def plane_wave(lam, p, k=1.0):
    return E[lam][:, None] * np.exp(1j*k*p[2])


def series_term(J, lam, p, k=1.0):
    return -(1j**J) * sqrt(2*pi*(2*J + 1)) * (
        lam*potential("M", J, lam, p, k) + 1j*potential("E", J, lam, p, k))


def derivatives(field, p, h=0.01):
    """Fourth-order central differences; first index is the derivative axis."""
    result = []
    for axis in range(3):
        s = np.zeros((3, 1))
        s[axis] = h
        result.append((8*(field(p + s) - field(p - s))
                       - field(p + 2*s) + field(p - 2*s)) / (12*h))
    return np.array(result)


def curl(field, p):
    d = derivatives(field, p)
    return np.array([d[1, 2] - d[2, 1], d[2, 0] - d[0, 2], d[0, 1] - d[1, 0]])


def angular_component(field, axis):
    """Return the field (L_axis + S_axis) A, in units of hbar."""
    b, c = (axis + 1) % 3, (axis + 2) % 3

    def result(p):
        d = derivatives(field, p)
        orbital = -1j*(p[b]*d[c] - p[c]*d[b])
        return orbital + 1j*np.cross(np.eye(3)[axis], field(p).T).T
    return result


def close(a, b, tol):
    assert np.max(np.abs(np.asarray(a) - np.asarray(b))) < tol


rng = np.random.default_rng(4)
directions = rng.normal(size=(3, 6))
directions /= np.linalg.norm(directions, axis=0)
points = directions * np.linspace(0.6, 1.5, 6)

# Coupling coefficients against their closed forms.
for J in range(1, 9):
    for lam in (-1, 1):
        close(cg(J - 1, 0, lam, J, lam), sqrt((J + 1)/(2*(2*J - 1))), 1e-13)
        close(cg(J, 0, lam, J, lam), -lam/sqrt(2), 1e-13)
        close(cg(J + 1, 0, lam, J, lam), sqrt(J/(2*(2*J + 3))), 1e-13)

# Angular quadrature on a unit sphere.
nodes, gl_weights = np.polynomial.legendre.leggauss(28)
angles = 2*pi*np.arange(28)/28
ct, ph = np.meshgrid(nodes, angles, indexing="ij")
st = np.sqrt(1 - ct**2)
sphere = np.array([st*np.cos(ph), st*np.sin(ph), ct]).reshape(3, -1)
area = np.repeat(gl_weights*2*pi/28, 28)


def projection(J, L, M, lam, x):
    p = x*sphere
    return np.sum(area*np.sum(np.conj(vector_harmonic(J, L, M, p))
                              * plane_wave(lam, p), axis=0))


# Projections of the actual wave against the derived coefficients.
for x in (1.0, 2.3):
    for lam in (-1, 1):
        for J in range(1, 4):
            a = -(1j**J)*sqrt(2*pi*(2*J + 1))
            expected = {
                J: a*lam*spherical_jn(J, x),
                J - 1: a*1j*sqrt((J + 1)/(2*J + 1))*spherical_jn(J - 1, x),
                J + 1: -a*1j*sqrt(J/(2*J + 1))*spherical_jn(J + 1, x)}
            for L, value in expected.items():
                for M in range(-J, J + 1):
                    close(projection(J, L, M, lam, x),
                          value if M == lam else 0, 1e-11)
            low = projection(J, J - 1, lam, lam, x)/spherical_jn(J - 1, x)
            high = projection(J, J + 1, lam, lam, x)/spherical_jn(J + 1, x)
            close(sqrt(J)*low + sqrt(J + 1)*high, 0, 1e-9)
            close(projection(0, 1, 0, lam, x), 0, 1e-11)

# Summed series against the plane wave, for both helicities.
for lam in (-1, 1):
    p = 2*points
    close(sum(series_term(J, lam, p) for J in range(1, 21)),
          plane_wave(lam, p), 1e-10)

# Differential identities, radial components and the gradient split.
k = 1.3
radius = np.linalg.norm(points, axis=0)
for J, M in ((1, 0), (1, 1), (2, -1), (3, 2)):
    def mag(p): return potential("M", J, M, p, k)
    def ele(p): return potential("E", J, M, p, k)

    def scalar(p):
        return (spherical_jn(J, k*np.linalg.norm(p, axis=0))
                * scalar_harmonic(J, M, p))
    close(curl(mag, points), 1j*k*ele(points), 1e-6)
    close(curl(ele, points), -1j*k*mag(points), 1e-6)
    for field in (mag, ele):
        close(np.trace(derivatives(field, points)), 0, 1e-6)
    close(np.sum(points*mag(points), axis=0), 0, 1e-12)
    close(np.sum(points*ele(points), axis=0)/radius,
          sqrt(J*(J + 1))*scalar(points)/(k*radius), 1e-12)
    gradient = derivatives(scalar, points)
    rest = (sqrt((2*J + 1)/J)*spherical_jn(J + 1, k*radius)
            * vector_harmonic(J, J + 1, M, points))
    close(ele(points), sqrt((J + 1)/J)*gradient/k - rest, 1e-6)
    longitudinal = (sqrt(J/(2*J + 1))*spherical_jn(J - 1, k*radius)
                    * vector_harmonic(J, J - 1, M, points)
                    + sqrt((J + 1)/(2*J + 1))*spherical_jn(J + 1, k*radius)
                    * vector_harmonic(J, J + 1, M, points))
    close(gradient/k, longitudinal, 1e-6)

# Angular momentum and parity from operators acting on the fields.
quantum_rows = []
few = points[:, :3]
for J, M in ((1, 1), (2, 1), (2, -2)):
    for kind in ("E", "M"):
        def field(p): return potential(kind, J, M, p)
        value = field(few)
        norm = np.vdot(value, value).real
        jz = angular_component(field, 2)(few)
        j2 = sum(angular_component(angular_component(field, a), a)(few)
                 for a in range(3))
        inverted = -field(-few)
        close(jz, M*value, 1e-6)
        close(j2, J*(J + 1)*value, 1e-5)
        sign = (-1)**J if kind == "E" else (-1)**(J + 1)
        close(inverted, sign*value, 1e-12)
        quantum_rows.append((kind, J, np.vdot(value, j2).real/norm,
                             np.vdot(value, jz).real/norm,
                             np.vdot(value, inverted).real/norm))
for lam in (-1, 1):
    def wave(p): return plane_wave(lam, p)
    close(angular_component(wave, 2)(points), lam*wave(points), 1e-6)
    close(curl(wave, points), lam*wave(points), 1e-6)

# Arbitrary propagation direction through rotation matrices.
theta, phi = 0.8, 1.1
rz = np.array([[np.cos(phi), -np.sin(phi), 0],
               [np.sin(phi), np.cos(phi), 0], [0, 0, 1]])
ry = np.array([[np.cos(theta), 0, np.sin(theta)], [0, 1, 0],
               [-np.sin(theta), 0, np.cos(theta)]])
rotation = rz @ ry
for lam in (-1, 1):
    total = np.zeros(points.shape, dtype=complex)
    for J in range(1, 11):
        m = np.arange(J, -J - 1, -1)
        raising = np.diag(np.sqrt(J*(J + 1) - m[1:]*(m[1:] + 1)), 1)
        small_d = expm(-1j*theta*(raising - raising.T)/(2j))
        for M in m:
            M = int(M)
            D = np.exp(-1j*M*phi)*small_d[J - M, J - lam]
            total += -(1j**J)*sqrt(2*pi*(2*J + 1))*D*(
                lam*potential("M", J, M, points)
                + 1j*potential("E", J, M, points))
    direct = ((rotation @ E[lam])[:, None]
              * np.exp(1j*(rotation[:, 2] @ points)))
    close(total, direct, 1e-6)

# Long-wavelength forms of the electric and magnetic potentials.
long_rows = []
for J in (1, 2):
    double_factorial = np.prod(np.arange(1, 2*J + 2, 2))
    errors = []
    for x in (0.1, 0.05):
        p = x*sphere

        def solid(s):
            return (np.linalg.norm(s, axis=0)**J
                    * scalar_harmonic(J, 1, s)/double_factorial)
        limit = sqrt((J + 1)/J)*derivatives(solid, p, h=x/10)
        difference = potential("E", J, 1, p) - limit
        errors.append(sqrt(np.sum(area*np.abs(difference)**2)
                           / np.sum(area*np.abs(limit)**2)))
    assert abs(errors[0]/errors[1] - 4) < 0.05
    long_rows.append((J, *errors))
for M in (-1, 0, 1):
    p = 1e-3*directions
    uniform_b = 1j*k*E[M]/sqrt(6*pi)
    uniform_a = 0.5*np.cross(uniform_b, p.T).T
    difference = potential("M", 1, M, p, k) - uniform_a
    assert np.linalg.norm(difference)/np.linalg.norm(uniform_a) < 1e-5

# Hydrogen radial integrals test the commutator relation (atomic units).
hydrogen_rows = []
for J in (1, 2):
    n = J + 1
    norm = sqrt((2/n)**(2*n + 1)/factorial(2*n))
    def final(r): return norm*r**J*np.exp(-r/n)
    def initial(r): return 2*np.exp(-r)
    def initial_slope(r): return -2*np.exp(-r)
    gap = 0.5*(1 - 1/n**2)
    moment = quad(lambda r: final(r)*r**(J + 2)*initial(r), 0, np.inf)[0]
    velocity = -quad(lambda r: final(r)*J*r**(J + 1)*initial_slope(r),
                     0, np.inf)[0]
    close(velocity, gap*moment, 1e-8)
    hydrogen_rows.append((J, n, gap, moment, velocity, gap*moment))


def measured_weights(J, x):
    c = {L: projection(J, L, 1, 1, x) for L in (J - 1, J, J + 1)}
    return ((abs(c[J - 1])**2 + abs(c[J + 1])**2)/(4*pi),
            abs(c[J])**2/(4*pi))


def formula_weights(J, x):
    return (((J + 1)*spherical_jn(J - 1, x)**2
             + J*spherical_jn(J + 1, x)**2)/2,
            (2*J + 1)*spherical_jn(J, x)**2/2)


x_example = 1.0
weights = [measured_weights(J, x_example) for J in range(1, 9)]
for J, pair in enumerate(weights, 1):
    close(pair, formula_weights(J, x_example), 1e-12)
close(np.sum(weights), 1, 1e-12)
wavelength, atomic_radius = 500.0, 0.1
wave_number = 2*pi/wavelength
x_atomic = wave_number*atomic_radius
atomic = [measured_weights(J, x_atomic) for J in (1, 2)]
for J, pair in enumerate(atomic, 1):
    close(pair, formula_weights(J, x_atomic), 1e-12)
assert abs(atomic[0][1]/(x_atomic**2/6) - 1) < 1e-5
assert abs(atomic[1][0]/(x_atomic**2/6) - 1) < 1e-5

polar = pi/3
example_point = x_example*np.array([[np.sin(polar)], [0], [np.cos(polar)]])
exact = plane_wave(1, example_point)
print(f"Example: helicity +1, kr = {x_example:.1f}, "
      f"polar angle = {np.degrees(polar):.0f} deg, azimuth = 0 deg")
for L in (0, 1, 2):
    c = projection(1, L, 1, 1, x_example)
    print(f"J=1 L={L} angular projection = {c.real:+.6f} {c.imag:+.6f}i")
print("Sphere-averaged weights at kr = 1 (dimensionless)")
for J in range(1, 5):
    print(f"J={J}: electric {weights[J-1][0]:.6e}, "
          f"magnetic {weights[J-1][1]:.6e}")
print(f"Sum of weights through J=8 = {np.sum(weights):.10f}")
component = np.vdot(E[1], exact[:, 0])
print(f"Exact e_+ component = {component.real:.6f} {component.imag:+.6f}i")
partial = np.zeros_like(exact)
for J in range(1, 7):
    partial += series_term(J, 1, example_point)
    component = np.vdot(E[1], partial[:, 0])
    print(f"Through J={J}: e_+ = {component.real:.6f} "
          f"{component.imag:+.6f}i, vector error = "
          f"{np.linalg.norm(partial - exact):.2e}")
print("Quantum numbers from operators (hbar = 1)")
for kind, J, j2, jz, parity in quantum_rows:
    print(f"{kind}{J}: J^2 = {j2:.5f}, Jz = {jz:.5f}, parity = {parity:+.0f}")
print(f"Wavelength = {wavelength:.0f} nm, radius = {atomic_radius:.1f} nm")
print(f"k = {wave_number:.6e} nm^-1, kr = {x_atomic:.6e}")
print(f"Atomic-scale weights: E1 = {atomic[0][0]:.9f}, "
      f"M1 = {atomic[0][1]:.6e}, E2 = {atomic[1][0]:.6e}")
print(f"(kr)^2/6 = {x_atomic**2/6:.6e}")
for J, first, second in long_rows:
    print(f"E{J} gradient-limit relative error: kr=0.1 {first:.4e}, "
          f"kr=0.05 {second:.4e}")
for J, n, gap, moment, velocity, length in hydrogen_rows:
    print(f"Hydrogen J={J}, n=1 to {n}: gap = {gap:.6f} hartree, "
          f"radial moment = {moment:.6f} bohr^{J}")
    print(f"  gradient side = {velocity:.6f}, "
          f"commutator side = {length:.6f} atomic units")
print("finished without a failed check")
```

Output:

```
Example: helicity +1, kr = 1.0, polar angle = 60 deg, azimuth = 0 deg
J=1 L=0 angular projection = +2.982937 +0.000000i
J=1 L=1 angular projection = +0.000000 -1.307556i
J=1 L=2 angular projection = -0.155499 +0.000000i
Sphere-averaged weights at kr = 1 (dimensionless)
J=1: electric 7.099976e-01, magnetic 1.360539e-01
J=2: electric 1.361350e-01, magnetic 9.620869e-03
J=3: electric 7.698229e-03, magnetic 2.839148e-04
J=4: electric 2.028134e-04, magnetic 4.599688e-06
Sum of weights through J=8 = 1.0000000000
Exact e_+ component = 0.877583 +0.479426i
Through J=1: e_+ = 0.845348 +0.225877i, vector error = 3.79e-01
Through J=2: e_+ = 0.864734 +0.455693i, vector error = 8.44e-02
Through J=3: e_+ = 0.879805 +0.469485i, vector error = 1.23e-02
Through J=4: e_+ = 0.878489 +0.479352i, vector error = 1.54e-03
Through J=5: e_+ = 0.877607 +0.479398i, vector error = 1.57e-04
Through J=6: e_+ = 0.877592 +0.479427i, vector error = 1.22e-05
Quantum numbers from operators (hbar = 1)
E1: J^2 = 2.00000, Jz = 1.00000, parity = -1
M1: J^2 = 2.00000, Jz = 1.00000, parity = +1
E2: J^2 = 6.00000, Jz = 1.00000, parity = +1
M2: J^2 = 6.00000, Jz = 1.00000, parity = -1
E2: J^2 = 6.00000, Jz = -2.00000, parity = +1
M2: J^2 = 6.00000, Jz = -2.00000, parity = -1
Wavelength = 500 nm, radius = 0.1 nm
k = 1.256637e-02 nm^-1, kr = 1.256637e-03
Atomic-scale weights: E1 = 0.999999474, M1 = 2.631894e-07, E2 = 2.631894e-07
(kr)^2/6 = 2.631895e-07
E1 gradient-limit relative error: kr=0.1 1.7312e-03, kr=0.05 4.3296e-04
E2 gradient-limit relative error: kr=0.1 1.0265e-03, kr=0.05 2.5669e-04
Hydrogen J=1, n=1 to 2: gap = 0.375000 hartree, radial moment = 1.290266 bohr^1
  gradient side = 0.483850, commutator side = 0.483850 atomic units
Hydrogen J=2, n=1 to 3: gap = 0.444444 hartree, radial moment = 1.733028 bohr^2
  gradient side = 0.770235, commutator side = 0.770235 atomic units
finished without a failed check
```
